# Discretising white growth noise so that the interface spectrum converges: a program that tests the result

```python
"""
Result under test: white growth noise of strength 2D, put on square cells of
side dx and time steps dt as independent numbers of variance 2D/(dx^2 dt),
gives an Euler interface spectrum that converges at fixed wavevector k to
    S(k,t) = D (1 - exp(-2 lam t)) / lam,   lam = nu k^2 + K k^4.
The surface height h obeys dh/dt = nu Lap h - K Lap^2 h + noise.
S = <|integral of h exp(-ikx)|^2> / L^2, in nm^4; L is the periodic side.
2D = omega * F, with omega the atomic volume and F the growth rate.
Lengths are in nm, times in s, energies in eV, temperatures in K.
"""
import numpy as np
from scipy import constants
from scipy.integrate import solve_bvp

rng = np.random.default_rng(20240611)

# Lattice data are those of silicon; nu and K are assumed, not silicon values.
# This K implies a diffusion length near 1 nm. Rough estimates for silicon at
# this temperature give several nm, hence a K hundreds of times larger or more
# and a much smoother surface.
lattice = constants.physical_constants["lattice parameter of silicon"][0] * 1e9
omega = lattice**3 / 8
layer = lattice / 4
hop = lattice / np.sqrt(2)
F, nu, K = 0.1, 0.02, 1.0
L, t_end, temperature = 64.0, 600.0, 550.0
D = omega * F / 2
kT = constants.k * temperature / constants.e


def second_difference(n):
    """Periodic one-dimensional second-difference matrix."""
    one = np.eye(n)
    return (np.roll(one, 1, 0) + np.roll(one, -1, 0) - 2 * one) * (n / L)**2


def relax(field, T, dt, nu_value=nu):
    """One noise-free Euler step in real space."""
    lap = T @ field + field @ T
    bilap = T @ lap + lap @ T
    return field + dt * (nu_value * lap - K * bilap)


def step_count(t, dt):
    steps = int(round(t / dt))
    assert abs(steps * dt - t) < 1e-8 * t
    return steps


def correlation_run(n, dt, t=t_end, nu_value=nu, noise_variance=None):
    """Evolve <h(x)h(x+r)> in real space; return it and its spectrum."""
    dx = L / n
    if noise_variance is None:
        noise_variance = 2 * D / (dx**2 * dt)
    T = second_difference(n)
    C = np.zeros((n, n))
    for _ in range(step_count(t, dt)):
        C = relax(relax(C, T, dt, nu_value), T, dt, nu_value)
        C[0, 0] += noise_variance * dt**2
    return C, dx**2 * np.fft.fft2(C).real


def continuum_spectrum(k2, t=t_end, nu_value=nu, K_value=K):
    lam = nu_value * k2 + K_value * k2**2
    return -D * np.expm1(-2 * lam * t) / lam


def euler_spectrum(n, dt, t=t_end):
    """Closed form of the discrete spectrum; the uniform mode is 2Dt."""
    dx = L / n
    s2 = (2 / dx * np.sin(np.pi * np.arange(n) / n))**2
    k2 = s2[:, None] + s2[None, :]
    g = 1 - dt * (nu * k2 + K * k2**2)
    S = np.full((n, n), 2 * D * t)
    m = k2 > 0
    S[m] = 2*D*dt * (1 - g[m]**(2 * step_count(t, dt))) / (1 - g[m]**2)
    return S


def ensemble_spectrum(n, dt, t, copies, poisson):
    """Sampled spectrum from many independent noisy surfaces."""
    dx = L / n
    T = second_difference(n)
    h = np.zeros((copies, n, n))
    atoms = F * dt * dx**2 / omega
    for _ in range(step_count(t, dt)):
        if poisson:
            kick = (rng.poisson(atoms, h.shape) - atoms) * omega / dx**2
        else:
            eta = np.sqrt(2*D / (dx**2 * dt)) * rng.standard_normal(h.shape)
            kick = eta * dt
        h = relax(h, T, dt) + kick
    return np.mean(np.abs(dx**2 * np.fft.fft2(h))**2, axis=0) / L**2


# Bin randomly arriving atoms: measured variance against the cell rule
duration = 64.0
number = rng.poisson(F * L**2 * duration / omega)
x, y = rng.random(number) * L, rng.random(number) * L
arrival = rng.random(number) * duration
binning = []
for dx, dt in ((4.0, 4.0), (4.0, 1.0), (2.0, 1.0)):
    n, nt = int(L / dx), int(duration / dt)
    cell = (arrival // dt).astype(int) * n * n
    cell += (x // dx).astype(int) * n + (y // dx).astype(int)
    counts = np.bincount(cell, minlength=nt * n * n).reshape(nt, n, n)
    rate = counts * omega / (dx**2 * dt)
    ratio = rate.var() / (omega * F / (dx**2 * dt))
    assert abs(ratio - 1) < 5 * np.sqrt(2 / rate.size) + 1 / rate.size
    dev = rate - rate.mean()
    for axis in (1, 2):
        corr = np.mean(dev * np.roll(dev, 1, axis)) / rate.var()
        assert abs(corr) < 5 / np.sqrt(rate.size)
    binning.append((dx, dt, ratio))

# Three grids with dt proportional to dx^4
mode = 2
k = 2 * np.pi * mode / L
lam = nu * k**2 + K * k**4
S_exact = continuum_spectrum(k**2)
index = np.arange(-300, 301)
k2_all = (2*np.pi/L)**2 * (index[:, None]**2 + index[None, :]**2)
W2_exact = continuum_spectrum(k2_all[k2_all > 0]).sum() / L**2
grids = []
for n in (16, 32, 48):
    dx = L / n
    dt = dx**4 / 64
    C, S = correlation_run(n, dt)
    assert np.allclose(S, euler_spectrum(n, dt), rtol=1e-7, atol=0)
    assert abs(S[0, 0] / (omega * F * t_end) - 1) < 1e-8
    W2 = C[0, 0] - S[0, 0] / L**2
    corner = S[n//2, n//2] / continuum_spectrum(2 * (np.pi / dx)**2)
    grids.append(dict(n=n, dx=dx, dt=dt, C=C, S=S, W2=W2, corner=corner,
                      error=S[mode, 0] / S_exact - 1))
coarse, middle, fine = grids
order = np.log(middle["error"] / fine["error"]) / np.log(1.5)
assert abs(order - 2) < 0.1
extrapolated = (2.25*fine["S"][mode, 0] - middle["S"][mode, 0]) / 1.25
assert abs(extrapolated / S_exact - 1) < 0.002
q = 2 * lam * t_end / np.expm1(2 * lam * t_end)
eps = fine["dx"]**2 * k**4 * (nu + 2*K*k**2) / (12 * lam)
leading = lam * fine["dt"] / 2 * (1 + q) + eps * (1 - q)
assert abs(fine["error"] / leading - 1) < 0.05
corner_limit = np.pi**4 / 8
assert abs(fine["corner"] / corner_limit - 1) < 0.02
W2_errors = [abs(g["W2"] / W2_exact - 1) for g in grids]
assert W2_errors[0] > W2_errors[1] > W2_errors[2]
assert W2_errors[2] < 0.08

# Refinement of the time step alone
S_time = [correlation_run(16, dt)[1][4, 0] for dt in (4.0, 2.0, 1.0)]
time_ratio = (S_time[0] - S_time[1]) / (S_time[1] - S_time[2])
assert abs(time_ratio - 2) < 0.1

# Stability limit, bracketed from both sides
khat2_max = 8 / coarse["dx"]**2
dt_limit = 2 / (nu * khat2_max + K * khat2_max**2)
assert 7.5 < dt_limit < 8.0
stable = correlation_run(16, 7.5)[1][8, 8]
unstable = correlation_run(16, 8.0)[1][8, 8]
assert unstable > 100 * stable

# Noise variance wrongly kept fixed while the grid is refined
fixed = 2 * D / (coarse["dx"]**2 * coarse["dt"])
S_fixed = correlation_run(32, middle["dt"], noise_variance=fixed)[1]
lost = S_fixed[mode, 0] / coarse["S"][mode, 0]
assert abs(lost * 64 - 1) < 0.15

# Sampled surfaces, with Gaussian and with Poisson noise
copies = 1000
S_gauss = ensemble_spectrum(16, 4.0, t_end, copies, False)
S_sample = (S_gauss[mode, 0] + S_gauss[0, mode]) / 2
sample_error = coarse["S"][mode, 0] / np.sqrt(2 * copies)
assert abs(S_sample - coarse["S"][mode, 0]) < 5 * sample_error
ratio_gauss = (S_gauss / coarse["S"]).ravel()[1:].mean()
assert abs(ratio_gauss - 1) < 5 * np.sqrt(2 / (255 * copies))
S_poisson = ensemble_spectrum(32, 0.25, 150.0, 60, True)
ratio_poisson = (S_poisson / euler_spectrum(32, .25, 150.)).ravel()[1:].mean()
assert abs(ratio_poisson - 1) < 5 * np.sqrt(2 / (1023 * 60))


# Terrace of unit width: ascending step at 0, descending step at 1
def terrace(edge_length):
    grid = np.linspace(0, 1, 21)
    sol = solve_bvp(lambda s, v: np.vstack((v[1], -np.ones_like(s))),
                    lambda a, b: np.array([a[0], edge_length*b[1] + b[0]]),
                    grid, np.zeros((2, 21)), tol=1e-8)
    assert sol.success
    s = np.linspace(0, 1, 2001)
    density = sol.sol(s)[0]
    mean = np.sum((density[1:] + density[:-1]) / 2) * (s[1] - s[0])
    return density[-1] - density[0], mean


for edge in (0.05, 0.3, 2.0):
    assert abs(terrace(edge)[0] - edge / (2 * (1 + edge))) < 1e-6
assert abs(terrace(1e-7)[1] - 1 / 12) < 1e-5

# Rough estimates of neglected effects, for the assumed nu and K only.
# Barrier: the continuum terrace formula is used on a terrace under three hops
# wide. Discrete terraces of two and three sites give 8.5 and 5.7 meV for the
# barrier that cancels nu, and raise S by factors of 2.3 and 4.4 at 20 meV.
# Hopping: hopping_ratio is the displacement term alone. Independent diffusion
# removes an equal amount of arrival noise, so the net change is zero.
# Layers: layer_ratio assumes rounding errors correlated over ell^2 only. For
# Gaussian heights with this spectrum the area is about 15 nm^2, and rounding
# adds about 5 % of S on average, from -1.5 % to +12 % with the mean height.
ell = (K * layer / F)**0.25
fraction = 2 * layer * nu / (F * ell**2)
critical_edge = ell * fraction / (1 - fraction)
critical_barrier = kT * np.log1p(critical_edge / hop)
barrier = 0.020
edge = hop * np.expm1(barrier / kT)
nu_net = nu - F * ell**2 * edge / (2 * layer * (ell + edge))
S_barrier = continuum_spectrum(k**2, nu_value=nu_net)
S_check = correlation_run(32, 0.25, nu_value=nu_net)[1][mode, 0]
assert abs(S_check / S_barrier - 1) < 0.05
activation, warming = 0.7, 10.0
K_hot = K * np.exp(activation / kT * warming / (temperature + warming))
hot_change = continuum_spectrum(k**2, K_value=K_hot) / S_exact - 1
hopping_ratio = k**2 * ell**2 / 6
layer_ratio = layer**2 * ell**2 / 12 / S_exact
T = second_difference(fine["n"])
slope = np.sqrt(-(T @ fine["C"] + fine["C"] @ T)[0, 0])
slope_parameter = (slope * ell / layer)**2

print(f"Growth rate F = {F:.2f} nm/s; time = {t_end:.0f} s")
print(f"Film thickness = {F*t_end:.0f} nm; side L = {L:.0f} nm")
print(f"nu = {nu:.3f} nm^2/s; K = {K:.2f} nm^4/s")
print(f"Atomic volume = {omega:.5f} nm^3; layer = {layer:.4f} nm")
print(f"Noise strength 2D = {2*D:.6f} nm^4/s")
for dx, dt, ratio in binning:
    print(f"Atom bins {dx:.0f} nm, {dt:.0f} s: variance/rule = {ratio:.4f}")
print(f"Main mode: wavelength = {L/mode:.0f} nm; k = {k:.5f} 1/nm")
print(f"Decay rate lambda = {lam:.6f} 1/s; 2 lambda t = {2*lam*t_end:.4f}")
print(f"Continuum spectrum S = {S_exact:.5f} nm^4")
for g in grids:
    sigma = np.sqrt(2 * D / (g["dx"]**2 * g["dt"]))
    atoms = F * g["dt"] * g["dx"]**2 / omega
    print(f"Cell {g['dx']:.4f} nm: dt = {g['dt']:.5f} s")
    print(f"  noise rms = {sigma:.5f} nm/s; atoms/cell/step = {atoms:.3f}")
    print(f"  S = {g['S'][mode, 0]:.5f} nm^4; error = {100*g['error']:.3f} %")
    print(f"  roughness W = {np.sqrt(g['W2']):.5f} nm")
    print(f"  corner S / continuum S = {g['corner']:.3f}")
print(f"Continuum roughness W = {np.sqrt(W2_exact):.5f} nm")
print(f"Observed order in dx, last two grids = {order:.3f}")
print(f"Leading-order error, finest grid = {100*leading:.3f} %")
print(f"Extrapolated S = {extrapolated:.5f} nm^4")
print(f"Corner-ratio limit = {corner_limit:.3f}")
print(f"Time-step difference ratio on halving = {time_ratio:.3f}")
print(f"Stability limit, 4 nm cells = {dt_limit:.3f} s")
print(f"Corner S at dt 7.5 s = {stable:.4f} nm^4; 8 s = {unstable:.2e} nm^4")
print(f"Fixed-variance noise: S(2 nm)/S(4 nm) = {lost:.5f}")
print(f"Gaussian sample S, 4 nm = {S_sample:.4f} +/- {sample_error:.4f} nm^4")
print(f"All-mode sample/formula, Gaussian = {ratio_gauss:.4f}")
print(f"All-mode sample/formula, Poisson = {ratio_poisson:.4f}")
print(f"Temperature = {temperature:.0f} K; kT = {1000*kT:.2f} meV")
print(f"Diffusion length implied by assumed K = {ell:.3f} nm")
print(f"Rough barrier that cancels nu = {1000*critical_barrier:.2f} meV")
print(f"Barrier {1000*barrier:.0f} meV: rough net nu = {nu_net:.4f} nm^2/s")
print(f"  Rough S with barrier / S without = {S_barrier/S_exact:.3f}")
print(f"Assumed activation energy of K = {activation:.2f} eV")
print(f"Change of S for {warming:.0f} K hotter = {100*hot_change:.1f} %")
print(f"Hopping/deposition noise before cancellation = {100*hopping_ratio:.2f} %")
print(f"Rounding/S if correlated only over ell*ell = {100*layer_ratio:.2f} %")
print(f"Rms slope, finest grid = {slope:.4f}")
print(f"Slope nonlinearity parameter = {slope_parameter:.4f}")
print("every check passed")
```

Output:

```
Growth rate F = 0.10 nm/s; time = 600 s
Film thickness = 60 nm; side L = 64 nm
nu = 0.020 nm^2/s; K = 1.00 nm^4/s
Atomic volume = 0.02002 nm^3; layer = 0.1358 nm
Noise strength 2D = 0.002002 nm^4/s
Atom bins 4 nm, 4 s: variance/rule = 0.9447
Atom bins 4 nm, 1 s: variance/rule = 0.9860
Atom bins 2 nm, 1 s: variance/rule = 0.9945
Main mode: wavelength = 32 nm; k = 0.19635 1/nm
Decay rate lambda = 0.002257 1/s; 2 lambda t = 2.7089
Continuum spectrum S = 0.41398 nm^4
Cell 4.0000 nm: dt = 4.00000 s
  noise rms = 0.00559 nm/s; atoms/cell/step = 319.614
  S = 0.44515 nm^4; error = 7.531 %
  roughness W = 0.06643 nm
  corner S / continuum S = 12.393
Cell 2.0000 nm: dt = 0.25000 s
  noise rms = 0.04475 nm/s; atoms/cell/step = 4.994
  S = 0.42126 nm^4; error = 1.760 %
  roughness W = 0.06337 nm
  corner S / continuum S = 12.227
Cell 1.3333 nm: dt = 0.04938 s
  noise rms = 0.15103 nm/s; atoms/cell/step = 0.438
  S = 0.41717 nm^4; error = 0.772 %
  roughness W = 0.06256 nm
  corner S / continuum S = 12.198
Continuum roughness W = 0.06168 nm
Observed order in dx, last two grids = 2.032
Leading-order error, finest grid = 0.771 %
Extrapolated S = 0.41390 nm^4
Corner-ratio limit = 12.176
Time-step difference ratio on halving = 2.056
Stability limit, 4 nm cells = 7.692 s
Corner S at dt 7.5 s = 0.1540 nm^4; 8 s = 9.93e+03 nm^4
Fixed-variance noise: S(2 nm)/S(4 nm) = 0.01479
Gaussian sample S, 4 nm = 0.4539 +/- 0.0100 nm^4
All-mode sample/formula, Gaussian = 0.9926
All-mode sample/formula, Poisson = 0.9988
Temperature = 550 K; kT = 47.40 meV
Diffusion length implied by assumed K = 1.079 nm
Rough barrier that cancels nu = 6.10 meV
Barrier 20 meV: rough net nu = -0.0475 nm^2/s
  Rough S with barrier / S without = 3.598
Assumed activation energy of K = 0.70 eV
Change of S for 10 K hotter = -14.1 %
Hopping/deposition noise before cancellation = 0.75 %
Rounding/S if correlated only over ell*ell = 0.43 %
Rms slope, finest grid = 0.0231
Slope nonlinearity parameter = 0.0338
every check passed
```
